**Kane conduction-band mass and the remote-band share for GaAs, InAs and InSb**

The program evaluates $R=m/m_c=1+2F+(E_P/3)\,[2/E_g+1/(E_g+\Delta)]$, where $E_g$ is the gap, $\Delta$ the valence spin-orbit splitting, $E_P$ the Kane energy, $F$ the remote-band parameter and $s=2F/R$ the remote share; the material parameters are tabulated inputs, not results. It asserts that $|Z\uparrow\rangle$ has weights $2/3$ and $1/3$ in the $j=3/2$ and $j=1/2$ levels, and that the Richardson-extrapolated curvature of the diagonalized $8\times8$ Hamiltonian matches the formula for random parameters, and for the three materials both with and without extra valence $k^2$ terms. It also asserts the cubic secular equation at finite $k$, the identity $m_c/m_c(F{=}0)-1=-s$, and that $\delta F=-(B/6)\,\delta E_P$ with $B=2/E_g+1/(E_g+\Delta)$ leaves the mass fixed. A $14\times14$ model with one remote triplet and a 137-plane-wave pseudopotential model, both checked for equal spectra at $\pm\mathbf k$, test $F$ where it is not an input; the second also tests the selection rule, $F<0$, the vanishing of the coupling to the first conduction triplet in the diamond limit, and the $k^3$ spin splitting along $[110]$. The output gives $m_c=0.0670$, $0.0260$ and $0.0135\,m$ with shares of $-26.0$, $-15.1$ and $-0.6\,\%$ for GaAs, InAs and InSb. The $14\times14$ model returns $F=-1$, and the plane-wave model returns $F=-0.0303$ from both the sum over states and the curvature.

## Program and output

```python
# Kane conduction-band mass of a zinc-blende crystal.
# Result under test:  R = m/m_c = 1 + 2F + (EP/3) (2/Eg + 1/(Eg+Delta))
#   Eg gap, Delta spin-orbit splitting, EP = P^2/C Kane energy, C = hbar^2/2m,
#   F = (1/m) sum_remote |<S|p_z|r>|^2/(Ec-Er), remote share s = 2F/R.
#   One remote triplet at distance Dr above S with Kane energy EP' gives 2F = -EP'/Dr.
# Units: eV, angstrom. Material parameters are tabulated inputs, not results.
# Independent road: curvature of diagonalized 8x8, 14x14 and plane-wave Hamiltonians.
import numpy as np
from scipy import constants as sc

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e20
RY = sc.physical_constants["Rydberg constant times hc in eV"][0]
I2 = np.eye(2)
sigma = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
eps = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[a, b, c], eps[a, c, b] = 1, -1
LS = sum(np.kron(-1j * eps[a], sigma[a]) for a in range(3))  # (X,Y,Z) x spin
DIRS = [np.array(d) / np.linalg.norm(d) for d in ([0, 0, 1.], [1, 1., 0], [1, 2., 3])]

def h_so(Delta):
    return Delta / 3 * (LS - np.eye(6))

def formula(Eg, Delta, EP, F):
    return 1 + 2 * F + EP / 3 * (2 / Eg + 1 / (Eg + Delta))

def kane8(k, Eg, Delta, EP, F, valence_terms=False):
    P, k2 = np.sqrt(EP * C), k @ k
    h = np.zeros((4, 4), complex)
    h[0, 0] = Eg + (1 + 2 * F) * C * k2
    h[0, 1:], h[1:, 0] = 1j * P * k, -1j * P * k
    h[1:, 1:] = C * k2 * np.eye(3)
    if valence_terms:
        h[1:, 1:] += C * (-7 * k2 * np.eye(3) + 4 * np.outer(k, k))
    H = np.kron(h, I2)
    H[2:, 2:] += h_so(Delta)
    return H

def curvature(Hfun, idx, d, k):
    """m/m_c from the mean energy of a doublet, Richardson-extrapolated.
    The mean is even in k when the Hamiltonian respects time reversal."""
    E = [np.linalg.eigvalsh(Hfun(q * d))[idx:idx + 2].mean() for q in (0, k, 2 * k)]
    r1, r2 = (E[1] - E[0]) / (C * k**2), (E[2] - E[0]) / (4 * C * k**2)
    return (4 * r1 - r2) / 3

def curv8(par, d=DIRS[2], **kw):
    return curvature(lambda k: kane8(k, *par, **kw), 6, d, 2e-4)

def time_reversal_error(Hfun):
    k = 0.05 * DIRS[2]
    return abs(np.linalg.eigvalsh(Hfun(k)) - np.linalg.eigvalsh(Hfun(-k))).max()

print(f"C = hbar^2/2m = {C:.5f} eV A^2")
w, v = np.linalg.eigh(LS)
assert np.allclose(w, [-2, -2, 1, 1, 1, 1], atol=1e-12)
w12, w32 = (abs(v[4, :2])**2).sum(), (abs(v[4, 2:])**2).sum()
assert abs(w32 - 2 / 3) < 1e-12 and abs(w12 - 1 / 3) < 1e-12
print(f"weight of |Z up> in j=3/2: {w32:.6f}, in j=1/2: {w12:.6f}")

# finite-difference tolerance 1e-6: remaining k^4 error and rounding
rng = np.random.default_rng(1)
for _ in range(20):
    par = (rng.uniform(.3, 3), rng.uniform(0, 1), rng.uniform(15, 30), rng.uniform(-2, 1))
    assert abs(curv8(par) / formula(*par) - 1) < 1e-6

materials = {"GaAs": (1.519, 0.341, 28.8, -1.94),
             "InAs": (0.417, 0.39, 21.5, -2.90),
             "InSb": (0.235, 0.81, 23.3, -0.23)}
F_ref = materials["GaAs"][3]
for name, par in materials.items():
    Eg, D, EP, F = par
    R, B = formula(*par), 2 / Eg + 1 / (Eg + D)
    for d in DIRS:
        assert abs(curv8(par, d) / R - 1) < 1e-6
    assert abs(curv8(par, valence_terms=True) / R - 1) < 1e-6
    q = 0.03
    g, p2 = Eg + 2 * F * C * q * q, EP * C * q * q
    cubic = np.polysub(np.poly([0, -D, g]), [p2, p2 * 2 * D / 3])
    roots = np.roots(cubic).real
    expect = np.sort(np.r_[roots, roots, 0, 0]) + C * q * q
    assert np.allclose(np.linalg.eigvalsh(kane8(q * DIRS[2], *par)), expect, atol=1e-10)
    s, R0 = 2 * F / R, R - 2 * F
    Rfd, R0fd = curv8(par), curv8((Eg, D, EP, 0.0))
    assert abs((R0fd / Rfd - 1) + s) < 1e-6
    assert abs(curv8((Eg, D, EP + 1, F - B / 6)) / Rfd - 1) < 1e-6
    assert abs(curv8((Eg, D, EP + 1, F)) / Rfd - 1) > 1e-2
    s_ref = 2 * F_ref / formula(Eg, D, EP, F_ref)
    print(f"{name} input: Eg={Eg} eV, Delta={D} eV, EP={EP} eV, F={F}")
    print(f"{name} P = {np.sqrt(EP*C):.3f} eV A, EP/3 = {EP/3:.4f} eV")
    print(f"{name} 2/Eg={2/Eg:.5f}, 1/(Eg+Delta)={1/(Eg+D):.5f}, B={B:.5f} 1/eV")
    print(f"{name} Gamma8 term {2*EP/(3*Eg):.4f}, Gamma7 term {EP/(3*(Eg+D)):.4f}")
    print(f"{name} Kane term {EP*B/3:.4f}, 2F = {2*F:.2f}, 1+2F = {1+2*F:.2f}")
    print(f"{name} R formula {R:.4f}, R diagonalized {Rfd:.4f}")
    print(f"{name} m_c = {1/R:.5f} m = {sc.m_e/R:.4e} kg")
    print(f"{name} F=0: R0 = {R0:.4f}, m_c = {1/R0:.5f} m")
    print(f"{name} share s = {100*s:.2f} %, mass rise (diag.) = {100*(R0fd/Rfd-1):.2f} %")
    print(f"{name} dF/dEP at fixed mass = {-B/6:.4f} 1/eV")
    print(f"{name} share with F={F_ref}: {100*s_ref:.2f} %")

# 14x14 model: F is not put in, it arises from an explicit triplet above S.
# Real orbitals: every momentum coupling (P, P', Q) is purely imaginary.
Eg14, D14, EP14, EPr, Dr, EQ = 1.5, 0.3, 25.0, 6.0, 3.0, 15.0

def kane14(k):
    P, Pr, Q = np.sqrt(EP14 * C), np.sqrt(EPr * C), np.sqrt(EQ * C)
    h = np.diag([Eg14, 0, 0, 0, Eg14 + Dr, Eg14 + Dr, Eg14 + Dr]).astype(complex)
    h += C * (k @ k) * np.eye(7)
    up = np.zeros((7, 7), complex)
    up[0, 1:4], up[0, 4:] = 1j * P * k, 1j * Pr * k
    up[1:4, 4:] = 1j * Q * np.einsum("ijl,l->ij", abs(eps), k)
    H = np.kron(h + up + up.conj().T, I2)
    H[2:8, 2:8] += h_so(D14)
    return H

assert time_reversal_error(kane14) < 1e-12
F14 = -EPr / (2 * Dr)
R14 = formula(Eg14, D14, EP14, F14)
fd14 = [curvature(kane14, 6, d, 2e-4) for d in DIRS]
assert max(abs(x / R14 - 1) for x in fd14) < 1e-6
F14fd = (fd14[2] - formula(Eg14, D14, EP14, 0.0)) / 2
print(f"14x14 input: Eg={Eg14}, Delta={D14}, EP={EP14}, EP'={EPr}, Dr={Dr}, EQ={EQ} eV")
print(f"14x14: R formula {R14:.5f}, R diagonalized {fd14[2]:.5f}")
print(f"14x14: F = -EP'/(2 Dr) = {F14:.5f}, F from curvature = {F14fd:.5f}")

# Plane-wave model crystal: EP and F from matrix elements, mass from diagonalization
a0, Dm = 5.6, 0.3
VS, VA = {3: -0.24, 8: 0.02, 11: 0.06}, {3: 0.06, 4: 0.05}
r = range(-4, 5)
N = np.array([(h, k, l) for h in r for k in r for l in r
              if h % 2 == k % 2 == l % 2 and h * h + k * k + l * l <= 24])
G = 2 * np.pi / a0 * N
dN = N[:, None, :] - N[None, :, :]
n2, phase = (dN**2).sum(-1), np.pi / 4 * dN.sum(-1)
V_sym, V_anti = np.zeros(n2.shape, complex), np.zeros(n2.shape, complex)
for n, val in VS.items():
    V_sym += RY * val * (n2 == n) * np.cos(phase)
for n, val in VA.items():
    V_anti += 1j * RY * val * (n2 == n) * np.sin(phase)

def h_pw(k, asymmetry=1.0):
    return V_sym + asymmetry * V_anti + np.diag(C * ((G + k)**2).sum(1))

def degeneracies(E):
    return (abs(E[:, None] - E[None, :]) < 1e-7).sum(1)

E, U = np.linalg.eigh(h_pw(np.zeros(3)))
assert np.ptp(E[1:4]) < 1e-9 and np.ptp(E[5:8]) < 1e-9
assert E[4] - E[3] > 0.3 and E[5] - E[4] > 0.3
S, Uv, Egm = U[:, 4], U[:, 1:4], E[4] - E[3]
M = U.conj().T @ (G * S[:, None])              # <n|G_i|S>
EPm = 4 * C * (abs(M[1:4, 2])**2).sum()
assert abs(M[4]).max() < 1e-10
assert abs(M[degeneracies(E) < 3]).max() < 1e-8  # singlets and doublets do not couple
remote = np.array([n for n in range(len(E)) if n not in (1, 2, 3, 4)])
terms = 2 * C * abs(M[remote, 2])**2 / (E[4] - E[remote])
Fm = terms.sum()
F_first = terms[np.isin(remote, (5, 6, 7))].sum()
EP_first = 4 * C * (abs(M[5:8, 2])**2).sum()
assert Fm < 0 and terms.max() < 1e-12

# diamond limit: parity forbids the coupling of S to the first conduction triplet
Ed, Ud = np.linalg.eigh(h_pw(np.zeros(3), 0.0))
singlet = [n for n in range(1, 5) if degeneracies(Ed)[n] == 1]
assert len(singlet) == 1 and np.ptp(Ed[5:8]) < 1e-9
Md = Ud.conj().T @ (G * Ud[:, singlet[0]][:, None])
EP_first_d = 4 * C * (abs(Md[5:8, 2])**2).sum()
assert EP_first_d < 1e-16 and EP_first > 1e-8

XYZ = Uv @ M[1:4, :]
XYZ = XYZ / np.linalg.norm(XYZ, axis=0)
assert np.allclose(XYZ.conj().T @ XYZ, np.eye(3), atol=1e-9)
W = np.kron(XYZ, I2)
Hso = W @ h_so(Dm) @ W.conj().T

def h_full(k):
    return np.kron(h_pw(k), I2) + Hso

assert time_reversal_error(h_full) < 1e-10
Rm = formula(Egm, Dm, EPm, Fm)
fd = [curvature(h_full, 8, d, 1e-3) for d in DIRS]
assert max(abs(x / Rm - 1) for x in fd) < 1e-5
# F is a small difference of large numbers: 1 % of F is far tighter than 1 % of R
F_fd = [(x - formula(Egm, Dm, EPm, 0.0)) / 2 for x in fd]
assert max(abs(x / Fm - 1) for x in F_fd) < 1e-2
qs = (1e-3, 2e-3)
split = [np.ptp(np.linalg.eigvalsh(h_full(q * DIRS[1]))[8:10]) for q in qs]
assert abs(split[1] / split[0] - 8) < 0.2

print(f"model: a = {a0} A, Delta = {Dm} eV, plane waves = {len(N)}")
print(f"model: VS(Ry) = {VS}")
print(f"model: VA(Ry) = {VA}")
print(f"model: Eg = {Egm:.4f} eV, EP = {EPm:.3f} eV")
print(f"model: F from sum = {Fm:.5f}, F from curvature [123] = {F_fd[2]:.5f}")
print(f"model: first conduction triplet {E[5]-E[4]:.4f} eV above S, EP' = {EP_first:.4f} eV")
print(f"model: its part of F = {F_first:.5f} ({100*F_first/Fm:.1f} %)")
print(f"model: EP' with VA = 0: {EP_first_d:.1e} eV")
print(f"model: R formula {Rm:.5f}, R without F {Rm-2*Fm:.5f}")
print("model: R diagonalized [001],[110],[123] = " + ", ".join(f"{x:.5f}" for x in fd))
print(f"model: m_c = {1/Rm:.5f} m, F=0: {1/(Rm-2*Fm):.5f} m, s = {200*Fm/Rm:.3f} %")
print(f"model: [110] splitting k={qs[0]} 1/A: {split[0]:.3e} eV, {qs[1]}: {split[1]:.3e} eV")
print(f"model: splitting ratio = {split[1]/split[0]:.3f}")
print("success")
```

Printed output:

```
C = hbar^2/2m = 3.80998 eV A^2
weight of |Z up> in j=3/2: 0.666667, in j=1/2: 0.333333
GaAs input: Eg=1.519 eV, Delta=0.341 eV, EP=28.8 eV, F=-1.94
GaAs P = 10.475 eV A, EP/3 = 9.6000 eV
GaAs 2/Eg=1.31666, 1/(Eg+Delta)=0.53763, B=1.85429 1/eV
GaAs Gamma8 term 12.6399, Gamma7 term 5.1613
GaAs Kane term 17.8012, 2F = -3.88, 1+2F = -2.88
GaAs R formula 14.9212, R diagonalized 14.9212
GaAs m_c = 0.06702 m = 6.1050e-32 kg
GaAs F=0: R0 = 18.8012, m_c = 0.05319 m
GaAs share s = -26.00 %, mass rise (diag.) = 26.00 %
GaAs dF/dEP at fixed mass = -0.3090 1/eV
GaAs share with F=-1.94: -26.00 %
InAs input: Eg=0.417 eV, Delta=0.39 eV, EP=21.5 eV, F=-2.9
InAs P = 9.051 eV A, EP/3 = 7.1667 eV
InAs 2/Eg=4.79616, 1/(Eg+Delta)=1.23916, B=6.03532 1/eV
InAs Gamma8 term 34.3725, Gamma7 term 8.8806
InAs Kane term 43.2531, 2F = -5.80, 1+2F = -4.80
InAs R formula 38.4531, R diagonalized 38.4531
InAs m_c = 0.02601 m = 2.3690e-32 kg
InAs F=0: R0 = 44.2531, m_c = 0.02260 m
InAs share s = -15.08 %, mass rise (diag.) = 15.08 %
InAs dF/dEP at fixed mass = -1.0059 1/eV
InAs share with F=-1.94: -9.61 %
InSb input: Eg=0.235 eV, Delta=0.81 eV, EP=23.3 eV, F=-0.23
InSb P = 9.422 eV A, EP/3 = 7.7667 eV
InSb 2/Eg=8.51064, 1/(Eg+Delta)=0.95694, B=9.46758 1/eV
InSb Gamma8 term 66.0993, Gamma7 term 7.4322
InSb Kane term 73.5315, 2F = -0.46, 1+2F = 0.54
InSb R formula 74.0715, R diagonalized 74.0715
InSb m_c = 0.01350 m = 1.2298e-32 kg
InSb F=0: R0 = 74.5315, m_c = 0.01342 m
InSb share s = -0.62 %, mass rise (diag.) = 0.62 %
InSb dF/dEP at fixed mass = -1.5779 1/eV
InSb share with F=-1.94: -5.49 %
14x14 input: Eg=1.5, Delta=0.3, EP=25.0, EP'=6.0, Dr=3.0, EQ=15.0 eV
14x14: R formula 14.74074, R diagonalized 14.74074
14x14: F = -EP'/(2 Dr) = -1.00000, F from curvature = -1.00000
model: a = 5.6 A, Delta = 0.3 eV, plane waves = 137
model: VS(Ry) = {3: -0.24, 8: 0.02, 11: 0.06}
model: VA(Ry) = {3: 0.06, 4: 0.05}
model: Eg = 1.9429 eV, EP = 18.997 eV
model: F from sum = -0.03028, F from curvature [123] = -0.03028
model: first conduction triplet 2.4301 eV above S, EP' = 0.0507 eV
model: its part of F = -0.01042 (34.4 %)
model: EP' with VA = 0: 2.0e-29 eV
model: R formula 10.28105, R without F 10.34161
model: R diagonalized [001],[110],[123] = 10.28105, 10.28105, 10.28105
model: m_c = 0.09727 m, F=0: 0.09670 m, s = -0.589 %
model: [110] splitting k=0.001 1/A: 9.612e-10 eV, 0.002: 7.688e-09 eV
model: splitting ratio = 7.999
success
```
